**Coupled plasmon-phonon frequencies of n-type 3C-SiC**

For transverse phonon frequency $T=796$ cm⁻¹, longitudinal phonon frequency $L=972$ cm⁻¹ and screened plasmon frequency $P=400$ cm⁻¹, the undamped coupled modes lie at 317.8 and 1001.9 cm⁻¹. The program asserts that the closed formula agrees with bracketed zeros of the dielectric function and with the eigenvalues of Newton's equations for the lattice and three electron valleys. It also asserts the density limits, the absence of sampled zeros between $T$ and $L$, and the electron shares of kinetic energy. Damped roots are compared with the equations of motion including friction, and the thermal correction with a direct velocity average. For a rough mobility of 100 cm²/(V s), the lower mode has real part about 287 cm⁻¹ and full width about 277 cm⁻¹. The upper mode then has real part about 999 cm⁻¹ and full width about 22 cm⁻¹. Thermal dispersion at the chosen backscattering wave vector raises the undamped lower mode by about 8 cm⁻¹.

## Program and output

```python
"""Coupled longitudinal plasmon-phonon modes of n-type 3C-SiC.

Result under test (undamped, vanishing wave vector):
  w_pm^2 = { L^2 + P^2 +- sqrt[(L^2 + P^2)^2 - 4 P^2 T^2] } / 2
T, L : transverse and longitudinal phonon frequencies (cm^-1)
P    : plasmon frequency screened by the high-frequency constant (cm^-1)
Material parameters other than T, L, P are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

T, L, P = 796.0, 972.0, 400.0
eps_inf = 6.5
m_long, m_trans = 0.68, 0.25       # valley masses / free-electron mass
lattice_nm = 0.436
mobility = 100.0                   # cm^2/(V s)
phonon_width = 5.0                 # cm^-1
donor_depth = 0.05                 # eV
temperature = 300.0                # K
laser_nm, refractive_index = 532.0, 2.65

wavenumber_to_eV = sc.h * sc.c * 100 / sc.e
wavenumber_to_rad = 2 * np.pi * sc.c * 100
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0]
wavenumber_to_au = wavenumber_to_eV / hartree_eV


def coupled(plasmon):
    total = L**2 + plasmon**2
    root = np.sqrt(total**2 - 4 * plasmon**2 * T**2)
    upper_squared = (total + root) / 2
    # product of the roots avoids cancellation in the lower one
    return plasmon * T / np.sqrt(upper_squared), np.sqrt(upper_squared)


def epsilon(w, plasmon, lattice_damping=0.0, electron_damping=0.0):
    lattice = (L**2 - T**2) / (T**2 - w**2 - 1j * lattice_damping * w)
    electrons = plasmon**2 / (w**2 + 1j * electron_damping * w)
    return eps_inf * (1 + lattice - electrons)


lower, upper = coupled(P)
assert round(lower) == 318 and round(upper) == 1002

# Zeros of the dielectric function, and absence of modes between T and L
for plasmon in (50.0, 200.0, 400.0, 800.0, 1600.0, 4000.0):
    def real_eps(w):
        return epsilon(w, plasmon).real
    zero_low = brentq(real_eps, 1e-2, T - 1e-7)
    zero_high = brentq(real_eps, L, 3 * (L + plasmon))
    assert np.allclose([zero_low, zero_high], coupled(plasmon), rtol=1e-8)
    assert np.all(real_eps(np.linspace(T + 0.01, L - 0.01, 500)) < 0)

# Limits of low and high density
assert abs(coupled(1.0)[0] - T / L) < 1e-5
assert abs(coupled(1.0)[1] - L) < 1e-3
assert abs(coupled(50000.0)[0] - T) < 0.1
assert abs(coupled(50000.0)[1] / 50000.0 - 1) < 1e-3

# Carrier density in SI units from the screened plasmon frequency
valley_masses = np.array([m_long, m_trans, m_trans])
mass_optical = 1 / np.mean(1 / valley_masses)
density_si = ((P * wavenumber_to_rad)**2 * sc.epsilon_0 * eps_inf
              * mass_optical * sc.m_e / sc.e**2)
density_cm3 = density_si * 1e-6

# Three equal valleys respond alike in any direction
inverse_tensor = sum(np.diag(1 / np.roll(valley_masses, k))
                     for k in range(3)) / 3
direction = np.array([0.36, 0.48, 0.80])
assert np.allclose(inverse_tensor @ direction, direction / mass_optical)

# Newton's equations in atomic units: lattice plus three separate valleys
silicon_mass, carbon_mass = 28.085, 12.011
reduced_mass = (silicon_mass * carbon_mass / (silicon_mass + carbon_mass)
                * sc.atomic_mass / sc.m_e)
cell_density = 4 / (lattice_nm * 1e-9 / bohr)**3
density_au = density_si * bohr**3
born_charge = np.sqrt((L**2 - T**2) * wavenumber_to_au**2 * eps_inf
                      * reduced_mass / (4 * np.pi * cell_density))


def acceleration(displacement):
    ion, electrons = displacement[0], displacement[1:]
    polarization = (cell_density * born_charge * ion
                    - density_au * np.mean(electrons))
    field = -4 * np.pi * polarization / eps_inf
    ion_acc = (-(T * wavenumber_to_au)**2 * ion
               + born_charge * field / reduced_mass)
    return np.concatenate(([ion_acc], -field / valley_masses))


stiffness = -np.column_stack([acceleration(v) for v in np.eye(4)])
stiffness /= wavenumber_to_au**2
values, vectors = np.linalg.eig(stiffness)
order = np.argsort(values.real)
newton_modes = np.sqrt(values.real[order[-2:]])
assert np.allclose(newton_modes, [lower, upper], rtol=1e-6)

# Electron share of kinetic energy
share_lower = (L**2 - lower**2) / (upper**2 - lower**2)
share_upper = 1 - share_lower
inertia = np.concatenate(([cell_density * reduced_mass],
                          density_au * valley_masses / 3))
for index, expected in zip(order[-2:], (share_lower, share_upper)):
    kinetic = inertia * np.abs(vectors[:, index])**2
    assert abs(kinetic[1:].sum() / kinetic.sum() - expected) < 1e-6

# Static constant: phonon-frequency ratio against direct ionic response
eps_static = eps_inf * (L / T)**2
ionic_response = (4 * np.pi * cell_density * born_charge**2
                  / (reduced_mass * (T * wavenumber_to_au)**2))
assert abs(eps_static - eps_inf - ionic_response) < 1e-8


def damped_modes(lattice_damping, electron_damping):
    ion = np.array([1, 1j * lattice_damping, 0])
    electron = np.array([1, 1j * electron_damping, 0])
    polynomial = np.polysub(
        np.polymul(np.polysub(ion, [L**2]), electron),
        P**2 * np.polysub(ion, [T**2]))
    roots = np.roots(polynomial)
    roots = roots[roots.real > 1e-6]
    return roots[np.argsort(roots.real)]


electron_damping = (sc.e / (mass_optical * sc.m_e * mobility * 1e-4)
                    / wavenumber_to_rad)
damped = damped_modes(phonon_width, electron_damping)
assert len(damped) == 2

# Same friction put into Newton's equations (frequency unit 1000 cm^-1)
friction = np.diag([phonon_width] + [electron_damping] * 3) / 1000
first_order = np.block([[np.zeros((4, 4)), np.eye(4)],
                        [-stiffness / 1e6, -friction]])
newton_damped = 1j * np.linalg.eigvals(first_order) * 1000
for mode in damped:
    assert np.min(np.abs(newton_damped - mode)) < 1e-3

# Weak electron friction: full width equals friction times electron share
weak = damped_modes(0.0, 1.0)
assert np.allclose(-2 * weak.imag, [share_lower, share_upper], atol=1e-4)


def loss(w):
    return (-1 / epsilon(w, P, phonon_width, electron_damping)).imag


grid_low = np.arange(1.0, 700.0, 0.05)
grid_high = np.arange(900.0, 1100.0, 0.05)
peak_low = grid_low[np.argmax(loss(grid_low))]
peak_high = grid_high[np.argmax(loss(grid_high))]
assert grid_low[0] < peak_low < grid_low[-1]
assert grid_high[0] < peak_high < grid_high[-1]

# Degeneracy at the temperature of use
thermal_J = sc.k * temperature
thermal_eV = thermal_J / sc.e
mass_dos = (m_long * m_trans**2)**(1 / 3)
band_density = 6 * (mass_dos * sc.m_e * thermal_J
                    / (2 * np.pi * sc.hbar**2))**1.5


def fermi_integral(order_j, eta):
    integral = quad(lambda x: x**order_j / (1 + np.exp(x - eta)), 0, 60,
                    epsabs=1e-11, limit=200)[0]
    return integral / gamma_function(order_j + 1)


eta = brentq(lambda y: band_density * fermi_integral(0.5, y) / density_si - 1,
             -12, 12)
energy_ratio = fermi_integral(1.5, eta) / fermi_integral(0.5, eta)

# Thermal dispersion at a backscattering wave vector along a cubic axis
wavevector = 4 * np.pi * refractive_index / (laser_nm * 1e-9)
mass_factor = np.mean(1 / valley_masses**2) / np.mean(1 / valley_masses)
dispersion = (3 * wavevector**2 * thermal_J * energy_ratio * mass_factor
              / sc.m_e / wavenumber_to_rad**2)
sum_q = L**2 + P**2 + dispersion
product_q = P**2 * T**2 + dispersion * L**2
root_q = np.sqrt(sum_q**2 - 4 * product_q)
lower_q, upper_q = np.sqrt([(sum_q - root_q) / 2, (sum_q + root_q) / 2])

# Direct velocity average; the cut at 5.5 thermal speeds drops only the
# exponentially small resonant tail
speed_ratios = (wavevector * np.sqrt(thermal_J / (valley_masses * sc.m_e))
                / (lower * wavenumber_to_rad))


def velocity_weight(u):
    return np.log1p(np.exp(eta - u**2 / 2))


norm = quad(velocity_weight, -5.5, 5.5)[0]
averages = np.array([
    quad(lambda u: velocity_weight(u) / (1 - a * u)**2, -5.5, 5.5)[0] / norm
    for a in speed_ratios])
direct_factor = np.mean(averages / valley_masses) * mass_optical
model_factor = 1 / (1 - dispersion / lower**2)
# the remainder is of fourth order in wave vector
assert abs(direct_factor - model_factor) < 0.2 * (model_factor - 1)

# Isolated-donor estimate and rough density where that picture fails
donors_cm3 = density_cm3 * (1 + 2 * np.exp(eta + donor_depth / thermal_eV))
donor_radius_nm = eps_static / mass_dos * bohr * 1e9
mott_cm3 = (0.26 / (donor_radius_nm * 1e-7))**3


def show(label, value, unit="", digits=".1f"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


show("Transverse phonon T", T, "cm^-1")
show("Longitudinal phonon L", L, "cm^-1")
show("Screened plasmon P", P, "cm^-1")
show("T squared", T**2, "cm^-2", ".0f")
show("L squared", L**2, "cm^-2", ".0f")
show("P squared", P**2, "cm^-2", ".0f")
show("L^2 + P^2", L**2 + P**2, "cm^-2", ".0f")
show("Square root in formula", upper**2 - lower**2, "cm^-2", ".0f")
show("Lower mode squared", lower**2, "cm^-2", ".0f")
show("Upper mode squared", upper**2, "cm^-2", ".0f")
show("Lower mode", lower, "cm^-1", ".2f")
show("Upper mode", upper, "cm^-1", ".2f")
show("Lower mode energy", lower * wavenumber_to_eV, "eV", ".4f")
show("Upper mode energy", upper * wavenumber_to_eV, "eV", ".4f")
show("Low-density estimate P*T/L", P * T / L, "cm^-1")
show("Electron share, lower mode", share_lower, "", ".3f")
show("Electron share, upper mode", share_upper, "", ".3f")
for plasmon in (200.0, 400.0, 800.0, 1600.0):
    low, high = coupled(plasmon)
    print(f"P={plasmon:.0f}: lower {low:.1f}, upper {high:.1f} cm^-1")
show("High-frequency constant (rough)", eps_inf)
show("Static constant", eps_static, "", ".2f")
show("Longitudinal mass (rough)", m_long, "m_e", ".2f")
show("Transverse mass (rough)", m_trans, "m_e", ".2f")
show("Optical mass", mass_optical, "m_e", ".3f")
show("Density-of-states mass per valley", mass_dos, "m_e", ".3f")
show("Free-electron density", density_cm3, "cm^-3", ".2e")
show("Mobility (rough)", mobility, "cm^2/(V s)", ".0f")
show("Phonon damping (rough)", phonon_width, "cm^-1")
show("Electron damping", electron_damping, "cm^-1")
show("Damped lower mode, real part", damped[0].real, "cm^-1")
show("Damped lower mode, full width", -2 * damped[0].imag, "cm^-1")
show("Damped upper mode, real part", damped[1].real, "cm^-1")
show("Damped upper mode, full width", -2 * damped[1].imag, "cm^-1")
show("Loss peak, lower", peak_low, "cm^-1")
show("Loss peak, upper", peak_high, "cm^-1")
show("Temperature", temperature, "K", ".0f")
show("Thermal energy", thermal_eV, "eV", ".4f")
show("Fermi level above band edge", eta * thermal_eV, "eV", ".4f")
show("Degeneracy factor R", energy_ratio, "", ".3f")
show("Laser wavelength", laser_nm, "nm", ".0f")
show("Refractive index (rough)", refractive_index, "", ".2f")
show("Backscattering wave vector", wavevector * 1e-9, "nm^-1", ".4f")
show("Dispersion term S", dispersion, "cm^-2", ".0f")
show("Lower-mode shift by dispersion", lower_q - lower, "cm^-1", ".2f")
show("Upper-mode shift by dispersion", upper_q - upper, "cm^-1", ".3f")
show("Donor depth (rough)", donor_depth, "eV", ".3f")
show("Donors needed, isolated-donor model", donors_cm3, "cm^-3", ".1e")
show("Donor orbit radius", donor_radius_nm, "nm", ".2f")
show("Mott density (rough)", mott_cm3, "cm^-3", ".1e")
print("ALL CHECKS PASSED")
```

It prints:

```
Transverse phonon T: 796.0 cm^-1
Longitudinal phonon L: 972.0 cm^-1
Screened plasmon P: 400.0 cm^-1
T squared: 633616 cm^-2
L squared: 944784 cm^-2
P squared: 160000 cm^-2
L^2 + P^2: 1104784 cm^-2
Square root in formula: 902792 cm^-2
Lower mode squared: 100996 cm^-2
Upper mode squared: 1003788 cm^-2
Lower mode: 317.80 cm^-1
Upper mode: 1001.89 cm^-1
Lower mode energy: 0.0394 eV
Upper mode energy: 0.1242 eV
Low-density estimate P*T/L: 327.6 cm^-1
Electron share, lower mode: 0.935
Electron share, upper mode: 0.065
P=200: lower 162.6, upper 978.9 cm^-1
P=400: lower 317.8, upper 1001.9 cm^-1
P=800: lower 566.4, upper 1124.3 cm^-1
P=1600: lower 740.8, upper 1719.3 cm^-1
High-frequency constant (rough): 6.5
Static constant: 9.69
Longitudinal mass (rough): 0.68 m_e
Transverse mass (rough): 0.25 m_e
Optical mass: 0.317 m_e
Density-of-states mass per valley: 0.349 m_e
Free-electron density: 3.67e+18 cm^-3
Mobility (rough): 100 cm^2/(V s)
Phonon damping (rough): 5.0 cm^-1
Electron damping: 294.8 cm^-1
Damped lower mode, real part: 286.9 cm^-1
Damped lower mode, full width: 277.4 cm^-1
Damped upper mode, real part: 999.2 cm^-1
Damped upper mode, full width: 22.3 cm^-1
Loss peak, lower: 281.5 cm^-1
Loss peak, upper: 999.5 cm^-1
Temperature: 300 K
Thermal energy: 0.0259 eV
Fermi level above band edge: -0.0351 eV
Degeneracy factor R: 1.042
Laser wavelength: 532 nm
Refractive index (rough): 2.65
Backscattering wave vector: 0.0626 nm^-1
Dispersion term S: 5660 cm^-2
Lower-mode shift by dispersion: 8.21 cm^-1
Upper-mode shift by dispersion: 0.186 cm^-1
Donor depth (rough): 0.050 eV
Donors needed, isolated-donor model: 1.7e+19 cm^-3
Donor orbit radius: 1.47 nm
Mott density (rough): 5.5e+18 cm^-3
ALL CHECKS PASSED
```
